# Inferring pulse saturation from a doubled dose in atomic layer epitaxy: a program that tests the result

```python
"""
Result under test: for growth per cycle G(D) = G_sat*(1 - exp(-D/D0)), with
every pulse starting from a fully open surface, the saturation reached by dose D
is S = G(D)/G_sat = 2 - r, where r = G(2D)/G(D). A 20 per cent rise gives S = 0.8.
Symbols: D = pressure*time, D0 = dose constant, x = D/D0,
q = exp(-x) = fraction of initially open sites left open by the original pulse.
Some of the effects left out of this model are sized at the same observed r.
"""
import numpy as np
from scipy.constants import k as k_B, N_A, torr
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def integrate_coverage(x, speed=1.0, depletion=0.0):
    """Filled fraction from the rate equation, starting from an open surface."""
    def rate(_, theta):
        return speed * (1 - theta) / (1 + depletion * (1 - theta))
    sol = solve_ivp(rate, (0, x), [0.0], rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


# Chosen data, in the rough regime of ZnO from diethylzinc and water
cycles = 200
thick_1, thick_2 = 32.0, 38.4            # nm, original and doubled pulse
temperature = 450.0                      # K
pressure = 0.1                           # Torr
pulse = 0.1                              # s
zn_density = 42.0                        # Zn atoms per nm^3 in ZnO, rough
molar_mass = 123.5                       # g/mol, diethylzinc

# Main inference
G1, G2 = thick_1 / cycles, thick_2 / cycles
r = G2 / G1
S = 2 - r
q = r - 1
x = -np.log(q)
G_sat = G1 / S
dose = pressure * pulse
D0 = dose / x
pulse_99 = pulse * np.log(100) / x

# Find the pulse from the integrated rate equation, without the formula
x_found = brentq(lambda z: integrate_coverage(2*z) / integrate_coverage(z) - r,
                 0.2, 5.0, xtol=1e-10)
S_found = integrate_coverage(x_found)
assert abs(S_found - S) < 1e-7
assert abs(x_found - x) < 1e-6
for trial in (0.1, 0.5, 1.0, 3.0):
    one, two = integrate_coverage(trial), integrate_coverage(2 * trial)
    assert abs((2 - two / one) - one) < 1e-7
    assert one < one / two               # 1/r is an upper bound
S_double = 1 - q**2
assert abs(integrate_coverage(2 * x) - S_double) < 1e-7
assert abs(integrate_coverage(x * pulse_99 / pulse) - 0.99) < 1e-7

# Reaction probability per impact implied by the data
sites = G_sat * zn_density               # Zn atoms per nm^2 at the plateau
mass = molar_mass * 1e-3 / N_A
flux = pressure * torr / np.sqrt(2 * np.pi * mass * k_B * temperature)
flux_nm = flux * 1e-18                   # impacts per nm^2 per s
probability = sites * x / (flux_nm * pulse)
assert 0 < probability < 1

# Thickness errors of one per cent in opposite directions
err = 0.01
S_high = 2 - r * (1 - err) / (1 + err)
S_low = 2 - r * (1 + err) / (1 - err)

# Incomplete regeneration: a fraction f of occupied sites reopens each cycle
f = 0.90


def steady_growth(left_open):
    """Sites filled per cycle in the steady cycle, as a fraction of all sites."""
    return f * (1 - left_open) / (1 - (1 - f) * left_open)


def iterated_growth(exposure):
    filled_fraction = integrate_coverage(exposure)
    open_sites = 1.0
    for _ in range(100):
        filled = open_sites * filled_fraction
        open_sites -= filled
        open_sites += f * (1 - open_sites)
    return filled


q_reg = brentq(lambda z: steady_growth(z**2) / steady_growth(z) - r, 0.05, 0.5)
S_reg_all = steady_growth(q_reg)
S_reg = S_reg_all / steady_growth(0.0)
x_reg = -np.log(q_reg)
assert abs(iterated_growth(x_reg) - S_reg_all) < 1e-7
assert abs(iterated_growth(2 * x_reg) / iterated_growth(x_reg) - r) < 1e-6
assert abs(iterated_growth(40.0) - f) < 1e-7

# A minority of slowly reacting sites
slow_share, slow_speed = 0.10, 0.10


def mixed(z):
    return ((1 - slow_share) * (1 - np.exp(-z))
            + slow_share * (1 - np.exp(-slow_speed * z)))


x_slow = brentq(lambda z: mixed(2 * z) / mixed(z) - r, 0.5, 5.0)
S_slow = mixed(x_slow)
for factor in (1, 2, 10):
    z = factor * x_slow
    direct = ((1 - slow_share) * integrate_coverage(z)
              + slow_share * integrate_coverage(z, speed=slow_speed))
    assert abs(direct - mixed(z)) < 1e-7
G10_ideal = G_sat * (1 - q**10)
G10_slow = G1 * mixed(10 * x_slow) / S_slow

# Parasitic growth proportional to dose
parasitic = 0.002                        # nm per original pulse
S_par = 2 - (G2 - 2 * parasitic) / (G1 - parasitic)
x_par = -np.log(1 - S_par)
plateau_par = (G1 - parasitic) / S_par
assert abs(plateau_par * integrate_coverage(x_par) + parasitic - G1) < 1e-7
assert abs(plateau_par * integrate_coverage(2*x_par) + 2*parasitic - G2) < 1e-7

# Valve delay: opening time is doubled, but the delay is not
delay = 0.01                             # s
dose_ratio = (2 * pulse - delay) / (pulse - delay)
q_delay = brentq(lambda z: (1 - z**dose_ratio) / (1 - z) - r, 0.05, 0.5)
S_delay = 1 - q_delay
rate_delay = -np.log(q_delay) / (pulse - delay)
first = integrate_coverage(rate_delay * (pulse - delay))
second = integrate_coverage(rate_delay * (2 * pulse - delay))
assert abs(first - S_delay) < 1e-7 and abs(second / first - r) < 1e-6

# Depletion in a well-mixed gas layer renewed by the flow
gap, renewal = 0.01, 0.01                # m, s
gas_density = pressure * torr / (k_B * temperature)
supply = gas_density * gap / renewal * 1e-18   # molecules per nm^2 per s
uptake = sites * x / pulse
beta = uptake / supply


def exposure_needed(theta):
    return -np.log(1 - theta) + beta * theta


S_dep = brentq(lambda s: exposure_needed(r * s) - 2 * exposure_needed(s),
               0.5, 0.83)
x_dep = exposure_needed(S_dep)
first = integrate_coverage(x_dep, depletion=beta)
second = integrate_coverage(2 * x_dep, depletion=beta)
assert abs(first - S_dep) < 1e-7 and abs(second / first - r) < 1e-6

# The slow sites are the largest of the sized effects on S
others = [S_high, S_low, S_reg, S_par, S_delay, S_dep]
assert abs(S_slow - S) > max(abs(s - S) for s in others)

print(f"Number of cycles: {cycles}")
print(f"Thickness, original pulse: {thick_1:.1f} nm")
print(f"Thickness, doubled pulse: {thick_2:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure:.2f} Torr")
print(f"Original pulse time: {pulse:.2f} s")
print(f"Growth per cycle, original: {G1:.3f} nm")
print(f"Growth per cycle, doubled: {G2:.3f} nm")
print(f"Growth ratio r: {r:.3f}")
print(f"Fraction left open q: {q:.3f}")
print(f"Saturation S = 2 - r: {S:.4f}")
print(f"Saturation from integrated rate equation: {S_found:.4f}")
print(f"Saturation of doubled pulse: {S_double:.4f}")
print(f"Upper bound 1/r: {1/r:.4f}")
print(f"D/D0: {x:.4f}")
print(f"Plateau growth per cycle: {G_sat:.4f} nm")
print(f"Original dose: {dose:.4f} Torr s")
print(f"Dose constant D0: {D0:.5f} Torr s")
print(f"Pulse time for 99 per cent: {pulse_99:.3f} s")
print(f"Zn density in ZnO (rough input): {zn_density:.0f} per nm^3")
print(f"Molar mass of diethylzinc: {molar_mass:.1f} g/mol")
print(f"Zn atoms per cycle at plateau: {sites:.2f} per nm^2")
print(f"Impact flux: {flux_nm:.3e} per nm^2 per s")
print(f"Reaction probability per impact: {probability:.2e}")
print(f"Assumed thickness error: {100*err:.0f} per cent")
print(f"S range with opposite errors: {S_low:.3f} to {S_high:.3f}")
print(f"Assumed reopened fraction f: {f:.2f}")
print(f"S with that f, of its own plateau: {S_reg:.4f}")
print(f"Same growth, of full-regeneration plateau: {S_reg_all:.4f}")
print(f"Assumed slow-site share: {slow_share:.2f}")
print(f"Assumed slow-site relative speed: {slow_speed:.2f}")
print(f"S with slow sites: {S_slow:.4f}")
print(f"Growth at 10 times dose, ideal: {G10_ideal:.4f} nm")
print(f"Growth at 10 times dose, slow sites: {G10_slow:.4f} nm")
print(f"Assumed parasitic growth: {parasitic:.3f} nm per original pulse")
print(f"S with parasitic growth removed: {S_par:.4f}")
print(f"Assumed valve delay: {delay:.3f} s")
print(f"True dose ratio with delay: {dose_ratio:.3f}")
print(f"S with valve delay: {S_delay:.4f}")
print(f"Assumed gas layer height: {100*gap:.1f} cm")
print(f"Assumed gas renewal time: {renewal:.3f} s")
print(f"Initial uptake / supply, beta: {beta:.4f}")
print(f"S with depletion: {S_dep:.4f}")
print("tests ok")
```

Output:

```
Number of cycles: 200
Thickness, original pulse: 32.0 nm
Thickness, doubled pulse: 38.4 nm
Temperature: 450 K
Precursor pressure: 0.10 Torr
Original pulse time: 0.10 s
Growth per cycle, original: 0.160 nm
Growth per cycle, doubled: 0.192 nm
Growth ratio r: 1.200
Fraction left open q: 0.200
Saturation S = 2 - r: 0.8000
Saturation from integrated rate equation: 0.8000
Saturation of doubled pulse: 0.9600
Upper bound 1/r: 0.8333
D/D0: 1.6094
Plateau growth per cycle: 0.2000 nm
Original dose: 0.0100 Torr s
Dose constant D0: 0.00621 Torr s
Pulse time for 99 per cent: 0.286 s
Zn density in ZnO (rough input): 42 per nm^3
Molar mass of diethylzinc: 123.5 g/mol
Zn atoms per cycle at plateau: 8.40 per nm^2
Impact flux: 1.490e+05 per nm^2 per s
Reaction probability per impact: 9.07e-04
Assumed thickness error: 1 per cent
S range with opposite errors: 0.776 to 0.824
Assumed reopened fraction f: 0.90
S with that f, of its own plateau: 0.7965
Same growth, of full-regeneration plateau: 0.7168
Assumed slow-site share: 0.10
Assumed slow-site relative speed: 0.10
S with slow sites: 0.7477
Growth at 10 times dose, ideal: 0.2000 nm
Growth at 10 times dose, slow sites: 0.2100 nm
Assumed parasitic growth: 0.002 nm per original pulse
S with parasitic growth removed: 0.8101
Assumed valve delay: 0.010 s
True dose ratio with delay: 2.111
S with valve delay: 0.8077
Assumed gas layer height: 1.0 cm
Assumed gas renewal time: 0.010 s
Initial uptake / supply, beta: 0.0630
S with depletion: 0.8019
tests ok
```
